# The quasichemical pair approximation is exact for a binary chain: a numerical check

```python
"""
Result under test: for an infinite binary chain with nearest-neighbour
energies the quasichemical pair law (x-y)(1-x-y) = eta*y^2 is exact, and
there is no ordering transition at T > 0.
x: fraction of A; y: probability of A followed by B; T: temperature;
W = e_AB - (e_AA+e_BB)/2; eta = exp(2W/kT); q = x(1-x);
R = sqrt(1+4q(eta-1)); alpha_r: Warren-Cowley order at distance r;
S(0), S(pi): uniform and staggered composition structure factors.
Energies are in eV inside the program.
"""
import itertools
from collections import Counter
from math import comb
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import gammaln, xlogy

KB = constants.k / constants.e
E_AA, E_BB = 0.02, -0.03      # unequal on purpose: only W may matter


def quasichemical(x, T, W):
    q = x * (1 - x)
    R = np.sqrt(1 + 4 * q * np.expm1(2 * W / (KB * T)))
    return R, 2 * q / (1 + R), (R - 1) / (R + 1)


def pair_entropy(x, y):
    pairs = np.array([x - y, y, y, 1 - x - y])
    sites = np.array([x, 1 - x])
    return xlogy(sites, sites).sum() - xlogy(pairs, pairs).sum()


def free_energy(x, T, W):
    y = quasichemical(x, T, W)[1]
    return (x * E_AA + (1 - x) * E_BB + 2 * y * W
            - KB * T * pair_entropy(x, y))


def bond_matrix(mu_left, mu_right, T, W):
    e_ab = W + (E_AA + E_BB) / 2
    energy = np.array([[E_AA, e_ab], [e_ab, E_BB]])
    is_a = np.array([1.0, 0.0])
    field = (mu_left * is_a[:, None] + mu_right * is_a[None, :]) / 2
    return np.exp(-(energy - field) / (KB * T))


def chain(mu, T, W):
    M = bond_matrix(mu, mu, T, W)
    values, vectors = np.linalg.eigh(M)
    return M, values[-1], vectors[:, -1]


def composition(mu, T, W):
    return chain(mu, T, W)[2][0] ** 2


def find_mu(x, T, W):
    return brentq(lambda mu: composition(mu, T, W) - x, -1.5, 1.5,
                  xtol=1e-14)


def chain_order(mu, T, W, r):
    M, lam, v = chain(mu, T, W)
    x = v[0] ** 2
    p_ab = v[0] * np.linalg.matrix_power(M / lam, r)[0, 1] * v[1]
    return 1 - p_ab / (x * (1 - x))


# Enumerate every ring of 12 sites: block count and partition function.
n_ring, T_ring, W_ring, mu_ring = 12, 700.0, -0.06, 0.04
counts = Counter()
Z_direct = 0.0
for c in itertools.product((0, 1), repeat=n_ring):
    n_a = sum(c)
    blocks = sum(c[i] == 1 and c[(i + 1) % n_ring] == 0
                 for i in range(n_ring))
    counts[n_a, blocks] += 1
    energy = 0.0
    for i in range(n_ring):
        a, b = c[i], c[(i + 1) % n_ring]
        if a != b:
            energy += W_ring + (E_AA + E_BB) / 2
        else:
            energy += E_AA if a else E_BB
    Z_direct += np.exp(-(energy - mu_ring * n_a) / (KB * T_ring))
for (n_a, m), number in counts.items():
    if m > 0:
        assert number * m == (n_ring * comb(n_a - 1, m - 1)
                              * comb(n_ring - n_a - 1, m - 1))
M_ring = bond_matrix(mu_ring, mu_ring, T_ring, W_ring)
Z_matrix = np.trace(np.linalg.matrix_power(M_ring, n_ring))
assert abs(Z_matrix / Z_direct - 1) < 1e-11


def log_count(N, n_a, m):
    def log_comb(n, k):
        return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)
    return (np.log(N / m) + log_comb(n_a - 1, m - 1)
            + log_comb(N - n_a - 1, m - 1))


# The entropy from the exact count approaches the pair entropy.
for x, y in ((0.3, 0.1), (0.3, 0.25), (0.5, 0.35)):
    N = 1000000
    exact = log_count(N, round(x * N), round(y * N)) / N
    assert abs(exact - pair_entropy(x, y)) < 1e-4

# Compare the infinite chain with the quasichemical results.
for W, x, T in itertools.product((-0.06, 0.06), (0.3, 0.5), (300., 900.)):
    kT, q = KB * T, x * (1 - x)
    R, y, alpha = quasichemical(x, T, W)
    mu = find_mu(x, T, W)
    for r in range(1, 6):
        assert abs(chain_order(mu, T, W, r) - alpha ** r) < 1e-8
    lam = chain(mu, T, W)[1]
    assert abs(mu * x - kT * np.log(lam) - free_energy(x, T, W)) < 1e-9
    step = 1e-3 * kT
    S0 = kT * (composition(mu + step, T, W)
               - composition(mu - step, T, W)) / (2 * step)
    assert abs(S0 / (q * R) - 1) < 1e-3

    def staggered_log(h):
        B = bond_matrix(mu + h, mu - h, T, W)
        return np.log(np.linalg.eigvalsh(B @ B.T)[-1]) / 2

    Spi = kT ** 2 * (staggered_log(step) - 2 * staggered_log(0.0)
                     + staggered_log(-step)) / step ** 2
    assert abs(Spi * R / q - 1) < 1e-3
    dx = 1e-3
    curvature = (free_energy(x + dx, T, W) - 2 * free_energy(x, T, W)
                 + free_energy(x - dx, T, W)) / dx ** 2
    assert abs(curvature * q * R / kT - 1) < 1e-3

# Off-stoichiometric order stays incomplete as T approaches zero.
x_off = 0.3
alpha_zero = (abs(1 - 2 * x_off) - 1) / (abs(1 - 2 * x_off) + 1)
mu_cold = find_mu(x_off, 60.0, -0.06)
assert abs(chain_order(mu_cold, 60.0, -0.06, 1) - alpha_zero) < 1e-6

# Example: rough round values for a cation row during III-V epitaxy.
x, T, W, spacing = 0.5, 900.0, -0.060, 0.4
kT, q = KB * T, x * (1 - x)
R, y, alpha = quasichemical(x, T, W)


def sublattice_order(z, T, pair_theory):
    """Minimise over sublattice compositions 1/2+d and 1/2-d."""
    bW = W / (KB * T)
    shifts = np.arange(0, 0.5, 0.01)
    energies = []
    for d in shifts:
        site = np.array([0.5 + d, 0.5 - d])
        site_sum = xlogy(site, site).sum()
        if not pair_theory:
            unlike = (0.5 + d) ** 2 + (0.5 - d) ** 2
            energies.append(z / 2 * bW * unlike + site_sum)
            continue

        def balance(p):
            return (np.log(p) + np.log(p - 2 * d)
                    - 2 * np.log(0.5 + d - p) + 2 * bW)

        p = brentq(balance, 2 * d + 1e-12, 0.5 + d - 1e-12, xtol=1e-15)
        P = np.array([p, p - 2 * d, 0.5 + d - p, 0.5 + d - p])
        energies.append(z / 2 * (xlogy(P, P).sum() + bW * (P[0] + P[1]))
                        - (z - 1) * site_sum)
    return shifts[np.argmin(energies)]


Tc_bw = abs(W) / KB
Tc_pair4 = abs(W) / (KB * np.log(4 / (4 - 2)))
for temperature in (100.0, 300.0, 900.0):
    assert sublattice_order(2, temperature, True) == 0
for z, Tc, pair_theory in ((2, Tc_bw, False), (4, Tc_pair4, True)):
    assert sublattice_order(z, 0.97 * Tc, pair_theory) > 0.05
    assert sublattice_order(z, 1.03 * Tc, pair_theory) == 0


def order_from_log(log_lambda, b):
    """At x=1/2: alpha_1 = 1 - 2*(unlike-neighbour fraction)."""
    d = 1e-4
    unlike = -(log_lambda(b + d) - log_lambda(b - d)) / (2 * d)
    return 1 - 2 * unlike


def second_neighbour_log(b1, b2):
    M = np.zeros((4, 4))
    for a, b, c in itertools.product((0, 1), repeat=3):
        M[2 * a + b, 2 * b + c] = np.exp(-b1 * (b != c) - b2 * (a != c))
    return np.log(np.linalg.eigvals(M).real.max())


def order_with_second(W2):
    return order_from_log(lambda b: second_neighbour_log(b, W2 / kT),
                          W / kT)


assert abs(order_with_second(0.0) - alpha) < 1e-6
W2 = 0.010
alpha_second_plus = order_with_second(W2)
alpha_second_minus = order_with_second(-W2)


def strip_values(L, b_row, b_cross):
    s = np.array(list(itertools.product((-1, 1), repeat=L)))
    row_unlike = (L - s @ s.T) / 2
    cross_unlike = (s != np.roll(s, 1, axis=1)).sum(axis=1)
    M = np.exp(-b_row * row_unlike - b_cross
               * (cross_unlike[:, None] + cross_unlike[None, :]) / 2)
    return np.linalg.eigvalsh(M)


W_cross = -0.010


def strip_order(L, coupling):
    return order_from_log(
        lambda b: np.log(strip_values(L, b, coupling / kT)[-1]) / L, W / kT)


assert abs(strip_order(6, 0.0) - alpha) < 1e-6
alpha_cross = strip_order(8, W_cross)
assert abs(alpha_cross - strip_order(6, W_cross)) < 1e-3


def plane_Tc(coupling):
    return brentq(lambda t: np.sinh(abs(W) / (KB * t))
                  * np.sinh(abs(coupling) / (KB * t)) - 1, 100, 2000)


def strip_Tc(coupling, guess):
    # Reversing one sublattice maps both negative couplings to positive.
    def scaled_gap(L, t):
        v = strip_values(L, abs(W) / (KB * t), abs(coupling) / (KB * t))
        return L * np.log(v[-1] / v[-2])
    return brentq(lambda t: scaled_gap(8, t) - scaled_gap(6, t),
                  0.85 * guess, 1.15 * guess, xtol=0.01)


Tc_weak, Tc_square = plane_Tc(W_cross), plane_Tc(W)
Tc_weak_strip = strip_Tc(W_cross, Tc_weak)
Tc_square_strip = strip_Tc(W, Tc_square)
assert abs(Tc_weak_strip / Tc_weak - 1) < 0.01
assert abs(Tc_square_strip / Tc_square - 1) < 0.01


def finite_ring_order(N):
    m = np.arange(1, N // 2 + 1)
    logs = log_count(N, N // 2, m) - 2 * m * W / kT
    weights = np.exp(logs - logs.max())
    mean_y = (weights * m).sum() / weights.sum() / N
    return 1 - mean_y / q


N_row = 100
alpha_finite = finite_ring_order(N_row)
# At half filling the leading shift is -1/N; later terms are smaller.
assert abs(N_row * (alpha_finite - alpha) + 1) < 0.1
assert abs(1000 * (finite_ring_order(1000) - alpha) + 1) < 0.02

print(f"composition x = {x:.2f}")
print(f"growth temperature = {T:.0f} K")
print(f"thermal energy kT = {1e3*kT:.2f} meV")
print(f"ordering energy W = {1e3*W:.0f} meV")
print(f"site spacing = {spacing:.1f} nm")
print(f"eta = {np.exp(2*W/kT):.4f}")
print(f"R = {R:.4f}")
print(f"pair probability y_AB = {y:.4f}")
print(f"pair probability y_AA = {x-y:.4f}")
print(f"unlike-neighbour fraction 2y = {2*y:.4f}")
print(f"random unlike-neighbour fraction = {2*q:.4f}")
mu_example = find_mu(x, T, W)
print(f"transfer-matrix alpha_1 = {chain_order(mu_example,T,W,1):.4f}")
for r in range(1, 6):
    print(f"quasichemical alpha_{r} = {alpha**r:.4f}")
print(f"correlation length = {-spacing/np.log(abs(alpha)):.3f} nm")
mixing = free_energy(x, T, W) - x * E_AA - (1 - x) * E_BB
print(f"mixing free energy per site = {1e3*mixing:.2f} meV")
print(f"pair entropy per site / k = {pair_entropy(x,y):.4f}")
print(f"S(0) = {q*R:.4f}")
print(f"S(pi) = {q/R:.4f}")
R_off, y_off, alpha_off = quasichemical(x_off, T, W)
print(f"comparison composition x = {x_off:.2f}")
print(f"comparison R = {R_off:.4f}")
print(f"comparison y_AB = {y_off:.4f}")
print(f"comparison alpha_1 = {alpha_off:.4f}")
print(f"comparison alpha_1 at T->0 = {alpha_zero:.4f}")
print(f"false Bragg-Williams chain Tc = {Tc_bw:.1f} K")
print(f"pair approximation Tc, z=4 = {Tc_pair4:.1f} K")
print(f"exact square-lattice Tc = {Tc_square:.1f} K")
print(f"strip estimate of square Tc = {Tc_square_strip:.1f} K")
print(f"second-neighbour energy size = {1e3*W2:.0f} meV")
print(f"alpha_1 with positive second energy = {alpha_second_plus:.4f}")
print(f"alpha_1 with negative second energy = {alpha_second_minus:.4f}")
print(f"cross-row ordering energy = {1e3*W_cross:.0f} meV")
print(f"alpha_1 with cross-row coupling = {alpha_cross:.4f}")
print(f"weakly coupled plane Tc = {Tc_weak:.1f} K")
print(f"strip estimate of that Tc = {Tc_weak_strip:.1f} K")
print(f"finite closed row = {N_row} sites")
print(f"finite closed row length = {N_row*spacing:.0f} nm")
print(f"finite closed row alpha_1 = {alpha_finite:.4f}")
for trial_W in (-0.050, -0.070):
    trial_alpha = quasichemical(x, T, trial_W)[2]
    print(f"alpha_1 for W={1e3*trial_W:.0f} meV = {trial_alpha:.4f}")
for trial_T in (800.0, 300.0):
    trial_alpha = quasichemical(x, trial_T, W)[2]
    print(f"equilibrium alpha_1 at {trial_T:.0f} K = {trial_alpha:.4f}")
print("done: every assertion held")
```

Printed output:

```
composition x = 0.50
growth temperature = 900 K
thermal energy kT = 77.56 meV
ordering energy W = -60 meV
site spacing = 0.4 nm
eta = 0.2128
R = 0.4613
pair probability y_AB = 0.3422
pair probability y_AA = 0.1578
unlike-neighbour fraction 2y = 0.6843
random unlike-neighbour fraction = 0.5000
transfer-matrix alpha_1 = -0.3686
quasichemical alpha_1 = -0.3686
quasichemical alpha_2 = 0.1359
quasichemical alpha_3 = -0.0501
quasichemical alpha_4 = 0.0185
quasichemical alpha_5 = -0.0068
correlation length = 0.401 nm
mixing free energy per site = -89.42 meV
pair entropy per site / k = 0.6236
S(0) = 0.1153
S(pi) = 0.5419
comparison composition x = 0.30
comparison R = 0.5820
comparison y_AB = 0.2655
comparison alpha_1 = -0.2642
comparison alpha_1 at T->0 = -0.4286
false Bragg-Williams chain Tc = 696.3 K
pair approximation Tc, z=4 = 1004.5 K
exact square-lattice Tc = 790.0 K
strip estimate of square Tc = 792.0 K
second-neighbour energy size = 10 meV
alpha_1 with positive second energy = -0.4112
alpha_1 with negative second energy = -0.3291
cross-row ordering energy = -10 meV
alpha_1 with cross-row coupling = -0.3722
weakly coupled plane Tc = 372.7 K
strip estimate of that Tc = 373.0 K
finite closed row = 100 sites
finite closed row length = 40 nm
finite closed row alpha_1 = -0.3787
alpha_1 for W=-50 meV = -0.3116
alpha_1 for W=-70 meV = -0.4230
equilibrium alpha_1 at 800 K = -0.4096
equilibrium alpha_1 at 300 K = -0.8212
done: every assertion held
```
